# Net selective thickness per supercycle with a nongrowth delay and etch-back: test program

```python
"""
Area-selective deposition with etch-back.
Result under test: if complete clearing of the nongrowth surface restores its
delay of m cycles, and both surfaces grow and etch at equal rates, then the net
thickness kept per supercycle is g*min(n, m), never more than g*m.
  g : growth per deposition cycle      n : deposition cycles per supercycle
  m : nongrowth delay in cycles        S : number of supercycles
Lengths are integers in picometres inside the simulations, so that clearing is
decided without rounding; results are printed in nm.
"""
import itertools
import math
import numpy as np
from scipy.ndimage import distance_transform_edt


def simulate(n, onsets, grow_G, grow_N, etch_G, etch_N, S=1, bare_delay=0):
    """Follow both surfaces cycle by cycle; return growth film and etch steps.
    onsets: delay of each nongrowth site; bare_delay: delay of the bare growth
    surface, absent once that surface carries film."""
    onsets = np.atleast_1d(onsets)
    film_G, etch_steps = 0, 0
    film_N = np.zeros(len(onsets), dtype=int)
    for _ in range(S):
        for age in range(1, n + 1):
            if film_G > 0 or age > bare_delay:
                film_G += grow_G
            film_N[age > onsets] += grow_N
        while film_N.any():
            film_G -= etch_G
            film_N = np.maximum(film_N - etch_N, 0)
            etch_steps += 1
    return film_G, etch_steps


def nongrowth_film(n, onsets, g):
    """Film at each nongrowth site after n uninterrupted cycles."""
    film = np.zeros(len(onsets), dtype=int)
    for age in range(1, n + 1):
        film[age > onsets] += g
    return film


# ---- example inputs (pm and cycles) ----
g, m, n, etch_cycle, target = 60, 30, 45, 80, 10000

# ---- test: the cap, from cycle-by-cycle simulation ----
for m_try in (1, 7, 30):
    for n_try in (1, 5, 7, 30, 31, 80):
        for S_try in (1, 3):
            kept, _ = simulate(n_try, m_try, g, g, 1, 1, S_try)
            assert kept == S_try * g * min(n_try, m_try)

# ---- test: every interleaved schedule of deposition (D) and etch (E) ----
m_short = 3
nets_all, nets_past_delay = set(), set()
for schedule in itertools.product("DE", repeat=13):
    film_N = net_G = deposited = 0
    for step in schedule:
        if step == "D":
            deposited += 1
            net_G += 1
            film_N += deposited > m_short
        else:
            net_G -= 1
            film_N = max(film_N - 1, 0)
            if film_N == 0:          # clean after an etch: delay restored
                nets_all.add(net_G)
                if deposited > m_short:
                    nets_past_delay.add(net_G)
                break
assert max(nets_all) == m_short and nets_past_delay == {m_short}

# ---- test: unequal rates; the cap needs r >= 1 ----
for gG, gN, eG, eN in ((60, 60, 11, 10), (60, 60, 9, 10), (60, 50, 6, 5),
                       (60, 40, 5, 5), (50, 60, 5, 5)):
    kept, _ = simulate(n, m, gG, gN, eG, eN)
    r = gN * eG / (gG * eN)
    assert abs(kept - gG * (m + (1 - r) * (n - m))) <= eG
    assert (kept > gG * m + eG) == (r < 1 - 1e-12)
net_fast, _ = simulate(n, m, g, g, 11, 10)
net_slow, _ = simulate(n, m, g, g, 9, 10)

# ---- test: distributed onset; earliest site decides ----
rng = np.random.default_rng(4)
for _ in range(30):
    sites = rng.integers(2, 60, size=12)
    n_try = int(rng.integers(5, 90))
    kept, _ = simulate(n_try, sites, g, g, 1, 1)
    delay_extrapolated = 200 - nongrowth_film(200, sites, g).mean() / g
    assert kept == g * min(n_try, sites.min())
    assert kept <= g * delay_extrapolated + 1e-6
spread = np.arange(20, 41)
net_spread, _ = simulate(n, spread, g, g, 1, 1)
delay_spread = 200 - nongrowth_film(200, spread, g).mean() / g
film_spread = nongrowth_film(n, spread, g)
left = np.maximum(film_spread - film_spread.mean(), 0)
covered = np.mean(left > 1e-9)

# ---- whole etch cycles and number of supercycles ----
net_whole, etch_count = simulate(n, m, g, g, etch_cycle, etch_cycle)
assert etch_count == -(-g * (n - m) // etch_cycle)
assert g * m - etch_cycle < net_whole <= g * m
S = math.ceil(target / net_whole)
total, total_etch = simulate(n, m, g, g, etch_cycle, etch_cycle, S)
assert total >= target > total - net_whole

# ---- test: delay of the bare growth surface is paid once ----
bare = 2
total_bare, _ = simulate(n, m, g, g, etch_cycle, etch_cycle, S, bare)
assert total - total_bare == bare * g

# ---- test: delay that fades by a factor rho at each restoration ----
rho = 0.95
kept_fading, delay_now = 0.0, float(m)
for _ in range(S):
    kept_fading += g * n - g * (n - delay_now)
    delay_now *= rho
assert abs(kept_fading - g * m * (1 - rho**S) / (1 - rho)) < 1e-6
fading_limit = g * m / (1 - rho)


# ---- pattern edge: isotropic growth and etching on a grid ----
def edge_profile(pitch, supercycles):
    """Height and sideways reach (pm) of film grown from the half-line x <= 0."""
    x0 = 2000 // pitch
    film = np.zeros((12600 // pitch, x0 + 15500 // pitch), dtype=bool)
    film[0, :x0 + 1] = True
    R = g * n / pitch
    slab = g * (n - m) // pitch
    E = etch_count * etch_cycle / pitch
    for _ in range(supercycles):
        film = distance_transform_edt(~film) <= R
        film[:slab + 1, :] = True            # film on the nongrowth surface
        film = distance_transform_edt(film) > E + 0.5   # half-pixel boundary
    height = np.flatnonzero(film[:, 0]).max() * pitch
    reach = (np.flatnonzero(film.any(axis=0)).max() - x0) * pitch
    return height, reach


R_nm, s_nm = g * n / 1000, g * (n - m) / 1000
E_nm = etch_count * etch_cycle / 1000
advance = math.sqrt(R_nm**2 - s_nm**2) - math.sqrt(E_nm**2 - s_nm**2)
fine, coarse = 15, 30
height_1, reach_1 = edge_profile(fine, 1)
height_S, reach_S = edge_profile(fine, S)
_, reach_coarse = edge_profile(coarse, S)
# tolerance: three grid pixels per supercycle from the stepped boundary
assert abs(reach_1 / 1000 - advance) < 3 * fine / 1000
assert abs(reach_S / 1000 - S * advance) < 3 * S * fine / 1000
assert abs(height_1 - net_whole) <= fine and abs(height_S - total) <= S * fine
assert reach_S > height_S
assert abs(reach_S - reach_coarse) < 3 * S * coarse

# ---- printed numbers ----
print("INPUTS (rough Ga2O3 rates, chosen delay)")
print(f"growth per cycle g = {g/1000:.2f} nm")
print(f"nongrowth delay m = {m} cycles")
print(f"deposition cycles per supercycle n = {n}")
print(f"etch per etch cycle = {etch_cycle/1000:.2f} nm")
print(f"target thickness = {target/1000:.1f} nm")
print("ONE SUPERCYCLE")
print(f"growth film before etch = {g*n/1000:.2f} nm")
print(f"nongrowth film before etch = {nongrowth_film(n, np.array([m]), g)[0]/1000:.2f} nm")
print(f"net, exact clearing = {simulate(n, m, g, g, 1, 1)[0]/1000:.2f} nm")
print(f"whole etch cycles needed = {etch_count}")
print(f"depth etched by them = {E_nm:.2f} nm")
print(f"net, whole etch cycles = {net_whole/1000:.2f} nm")
print("EFFECT OF n (exact clearing)")
for n_try in (15, 30, 45, 60, 90):
    kept, removed = simulate(n_try, m, g, g, 1, 1)
    print(f"n = {n_try}: net {kept/1000:.2f} nm, etched {removed/1000:.2f} nm")
print("REACHING THE TARGET")
print(f"supercycles S = {S}")
print(f"total thickness = {total/1000:.2f} nm")
print(f"total deposition cycles = {S*n}, etch cycles = {total_etch}")
print("SCHEDULE ENUMERATION")
print(f"delay {m_short} cycles: largest net = {max(nets_all)} growth steps")
print("NEGLECTED EFFECTS")
print(f"growth film etches 10 % faster: net = {net_fast/1000:.2f} nm")
print(f"growth film etches 10 % slower: net = {net_slow/1000:.2f} nm")
print(f"onsets spread from {spread.min()} to {spread.max()} cycles:")
print(f"  extrapolated delay = {delay_spread:.1f} cycles")
print(f"  mean nongrowth film = {film_spread.mean()/1000:.2f} nm")
print(f"  tallest nongrowth film = {film_spread.max()/1000:.2f} nm")
print(f"  net after complete clearing = {net_spread/1000:.2f} nm")
print(f"  if only the mean is etched: islands up to {left.max()/1000:.2f} nm")
print(f"  fraction of sites still covered = {100*covered:.0f} %")
print(f"bare growth surface delay {bare} cycles: total loss = {(total-total_bare)/1000:.2f} nm")
print(f"delay kept per restoration rho = {rho:.2f}")
print(f"  total after S, exact clearing = {kept_fading/1000:.2f} nm")
print(f"  same without fading = {S*g*m/1000:.2f} nm")
print(f"  limit for endless supercycles = {fading_limit/1000:.1f} nm")
print("PATTERN EDGE")
print(f"sideways advance per supercycle, formula = {advance:.2f} nm")
print(f"sideways advance, first supercycle, grid = {reach_1/1000:.2f} nm")
print(f"sideways reach after S, formula = {S*advance:.1f} nm")
print(f"sideways reach after S, grid = {reach_S/1000:.1f} nm")
print(f"grid pitches = {fine/1000:.3f} and {coarse/1000:.3f} nm")
print(f"shift of reach between pitches = {abs(reach_S-reach_coarse)/1000:.2f} nm")
print("all good")
```

Printed output:

```
INPUTS (rough Ga2O3 rates, chosen delay)
growth per cycle g = 0.06 nm
nongrowth delay m = 30 cycles
deposition cycles per supercycle n = 45
etch per etch cycle = 0.08 nm
target thickness = 10.0 nm
ONE SUPERCYCLE
growth film before etch = 2.70 nm
nongrowth film before etch = 0.90 nm
net, exact clearing = 1.80 nm
whole etch cycles needed = 12
depth etched by them = 0.96 nm
net, whole etch cycles = 1.74 nm
EFFECT OF n (exact clearing)
n = 15: net 0.90 nm, etched 0.00 nm
n = 30: net 1.80 nm, etched 0.00 nm
n = 45: net 1.80 nm, etched 0.90 nm
n = 60: net 1.80 nm, etched 1.80 nm
n = 90: net 1.80 nm, etched 3.60 nm
REACHING THE TARGET
supercycles S = 6
total thickness = 10.44 nm
total deposition cycles = 270, etch cycles = 72
SCHEDULE ENUMERATION
delay 3 cycles: largest net = 3 growth steps
NEGLECTED EFFECTS
growth film etches 10 % faster: net = 1.71 nm
growth film etches 10 % slower: net = 1.89 nm
onsets spread from 20 to 40 cycles:
  extrapolated delay = 30.0 cycles
  mean nongrowth film = 0.90 nm
  tallest nongrowth film = 1.50 nm
  net after complete clearing = 1.20 nm
  if only the mean is etched: islands up to 0.60 nm
  fraction of sites still covered = 48 %
bare growth surface delay 2 cycles: total loss = 0.12 nm
delay kept per restoration rho = 0.95
  total after S, exact clearing = 9.54 nm
  same without fading = 10.80 nm
  limit for endless supercycles = 36.0 nm
PATTERN EDGE
sideways advance per supercycle, formula = 2.21 nm
sideways advance, first supercycle, grid = 2.23 nm
sideways reach after S, formula = 13.3 nm
sideways reach after S, grid = 13.4 nm
grid pitches = 0.015 and 0.030 nm
shift of reach between pitches = 0.09 nm
all good
```
